# Counting inequivalent carbon sites in SiC polytypes from the stacking sequence

## What symmetry allows the answer to depend on

The number of inequivalent carbon sites in a crystal is fixed by its symmetry, so lengths and energies matter only if they change that symmetry. For a silicon carbide polytype it can depend only on the order in which identical Si-C bilayers are stacked. That order is written with letters A, B, C for the three possible lateral positions, but part of the writing is arbitrary. Starting from another bilayer, renaming the positions by a lateral translation, or turning the crystal by 180° about the stacking axis changes the word and leaves the crystal the same.

What survives these changes is the cyclic pattern of relative shifts between neighbouring bilayers, up to one common sign. Two carbon layers are equivalent when the pattern looks the same from both. The answer must therefore be a repeat length of this pattern, where a repeat with all signs reversed also counts. It remains to show that this is the whole symmetry, in particular that no operation tilts or reverses the stacking axis and merges further sites.

"Equivalent" means related by an operation of the full space group, including mirrors and other improper operations. The crystal is perfect, infinite and ordered.

## Geometry and signs

Let $\mathbf a_1,\mathbf a_2$ be lateral lattice vectors of length $a$ at 120°, and let $\Lambda$ be the lattice they generate. Put

$$\boldsymbol\tau=\tfrac13(2\mathbf a_1+\mathbf a_2),\qquad |\boldsymbol\tau|=a/\sqrt3 .$$

Since $3\boldsymbol\tau$ is in $\Lambda$, the positions $0,\boldsymbol\tau,2\boldsymbol\tau$ are the three letters A, B, C, numbered $L=0,1,2$ modulo 3. With bilayer height $h$ and stacking axis $\hat{\mathbf z}$, bilayer $i$ contains

$$\mathrm{Si}_i:\ L_i\boldsymbol\tau+ih\hat{\mathbf z},\qquad
\mathrm{C}_i:\ L_i\boldsymbol\tau+(i+\tfrac34)h\hat{\mathbf z},$$

each repeated by $\Lambda$. In this convention the two atoms of an axial bond share a letter, with carbon above silicon. The ideal height $h=\sqrt{2/3}\,a$ makes all bonds equal: the axial bond has squared length $\frac{9}{16}\cdot\frac23a^2=\frac38a^2$, and the bond from C$_i$ to Si$_{i+1}$ has $\frac13a^2+\frac1{16}\cdot\frac23a^2=\frac38a^2$.

Neighbouring letters must differ, so each step is

$$L_{i+1}=L_i+s_i\pmod 3,\qquad s_i=\pm1 .$$

The word closes on itself: the last letter is followed by the first.

## 4H by hand

The 4H word is ABCB, with $L=0,1,2,1$. The steps are A→B $(+)$, B→C $(+)$, C→B $(-)$ and, across the cell boundary, B→A $(-)$:

$$s=(+,+,-,-).$$

Try a shift by one layer. The first sign goes to an equal sign and the second to an opposite one, so no common sign works. Now shift by two layers: $+\to-$, $+\to-$, $-\to+$, $-\to+$. Every sign is reversed, so $s_{i+2}=-s_i$.

This corresponds to a real motion. The letters obey $L_{i+2}=2-L_i$ modulo 3: $0\to2$, $1\to1$, $2\to0$, $1\to1$. A half-turn about $\hat{\mathbf z}$ changes $L\boldsymbol\tau$ into $-L\boldsymbol\tau$; adding the lateral translation $2\boldsymbol\tau$ and the rise $2h$ produces this map for both silicon and carbon. Layers 0 and 2 are therefore equivalent, and so are layers 1 and 3.

The two pairs differ. Layer 0 has the same letter, B, on both sides and is called hexagonal. Layer 1 lies between A and C and is called cubic. 4H has two carbon sites.

## The stacking axis cannot tilt or reverse

Look along a bond and compare the three other bonds at one end with those at the other. They are eclipsed if they lie over each other and staggered if they are rotated by 60°. Let

$$\mathbf v_1=\boldsymbol\tau,\quad \mathbf v_2=\boldsymbol\tau-\mathbf a_1,\quad \mathbf v_3=\boldsymbol\tau-\mathbf a_1-\mathbf a_2$$

be the three shortest vectors of $\boldsymbol\tau+\Lambda$; they are 120° apart.

**Axial bond Si$_i$–C$_i$.** Carbon has its other neighbours in layer $i+1$, at lateral offsets $s_i\mathbf v_m$. Silicon has its other neighbours in layer $i-1$. Because $L_{i-1}-L_i=-s_{i-1}$, their offsets are $-s_{i-1}\mathbf v_m$. The two sets coincide when

$$s_i=-s_{i-1},$$

and are opposite, hence staggered, when $s_i=s_{i-1}$. An axial bond is eclipsed precisely where the step sign changes.

**Basal bond C$_i$–Si$_{i+1}$.** Take the bond vector $s_i\mathbf v_1+\frac h4\hat{\mathbf z}$. The other bonds at carbon are $s_i\mathbf v_2+\frac h4\hat{\mathbf z}$, $s_i\mathbf v_3+\frac h4\hat{\mathbf z}$ and $-\frac{3h}4\hat{\mathbf z}$. The other bonds at silicon are the negatives of these three. Reversing a threefold set of directions around the bond rotates it by 60°, so a basal bond is staggered.

An isometry preserves this distinction and takes silicon to silicon. If the word contains a sign change, eclipsed bonds exist, and for every one of them the vector from Si to C is $+\frac{3h}4\hat{\mathbf z}$. A symmetry must take this vector to itself. It therefore preserves the direction $+\hat{\mathbf z}$.

If the word contains no sign change, the crystal is 3C. It has further operations that tilt $\hat{\mathbf z}$ to other cubic body diagonals. They cannot alter the count, because translations already relate all its carbons and the number of classes cannot fall below one.

## The general rule

All carbons within one layer are related by $\Lambda$, so it is enough to classify layers. Consider a symmetry that preserves $+\hat{\mathbf z}$. It moves layer $i$ to layer $i+k$ with the same $k$ for all $i$, since it preserves the order of the layers. Laterally it acts as $\mathbf r\to Q\mathbf r+\mathbf u$, where $Q$ maps $\Lambda$ to itself.

The points $\boldsymbol\tau+\Lambda$ and $-\boldsymbol\tau+\Lambda$ are the centres of the two orientations of lattice triangles. $Q$ either keeps these two families or exchanges them, so $Q\boldsymbol\tau=e\boldsymbol\tau$ modulo $\Lambda$, with $e=\pm1$. Mapping layer $i$ to layer $i+k$ then requires

$$L_{i+k}\boldsymbol\tau=eL_i\boldsymbol\tau+\mathbf u\pmod\Lambda .$$

Thus $\mathbf u$ is a multiple $t\boldsymbol\tau$ modulo $\Lambda$, and

$$L_{i+k}=eL_i+t\pmod3 .$$

Write the same equation for $i+1$ and subtract. The constant $t$ cancels, leaving $s_{i+k}=es_i$ modulo 3. Both sides are $\pm1$, which are different numbers modulo 3, so

$$\boxed{s_{i+k}=e\,s_i\quad\text{for all }i,\qquad e=+1\text{ or }-1.}$$

Conversely, suppose this holds. Choose $t=L_k-eL_0$. If $L_{i+k}=eL_i+t$ holds for one $i$, adding $s_{i+k}=es_i$ gives it for $i+1$, and subtracting the preceding step gives it for $i-1$. It therefore holds for every layer. The operation

$$\mathbf r\to e\mathbf r+t\boldsymbol\tau,\qquad z\to z+kh$$

maps the crystal to itself. It is a translation for $e=+1$ and a half-turn with a translation for $e=-1$.

The allowed shifts $k$ form a group: two successive shifts add and their signs multiply, and each shift can be undone. A group of integers consists of all multiples of its smallest positive member $p$. Layers $i$ and $j$ are equivalent exactly when $j-i$ is a multiple of $p$, so there are $p$ classes. The word length $n$ is an allowed shift, with $e=+1$, so $p$ divides $n$.

## The algorithm

```python
def carbon_site_count(word):
    letters = ["ABC".index(x) for x in word]
    n = len(letters)
    s = []
    for i in range(n):
        d = (letters[(i + 1) % n] - letters[i]) % 3
        if d == 0:
            raise ValueError("equal neighbours")
        s.append(1 if d == 1 else -1)
    for p in range(1, n + 1):
        if n % p == 0:
            for e in (1, -1):
                if all(s[(i + p) % n] == e * s[i]
                       for i in range(n)):
                    return p
```

The input is a nonempty word covering one full vertical repeat. Each divisor costs at most $2n$ sign comparisons. Repeating a whole word leaves the result unchanged, because the cyclic sign pattern has the same smallest shift.

For 15R all fifteen letters are needed. Its first five, ABCAC, close with C→A and give $+++-+$, which is a different crystal from 15R with its repeating block $+++--$.

The remaining cases can be followed by hand.

- **3C**, ABC, has $s=+++$. A shift by one works with $e=+1$, so $p=1$.
- **6H**, ABCACB, has $s=+++---$. A shift by one preserves the first sign and reverses the third. A shift by two preserves the first and reverses the second. A shift by three reverses all, so $p=3$.
- **15R**, ABCACBCABACABCB, has the block $+++--$ three times. A shift by one preserves the first sign and reverses the third. A shift by three reverses the first and preserves the third. A shift by five preserves all, so $p=5$.

The same rule gives one site for 2H, whose signs $+-$ are reversed by a shift of one.

These counts were tested against atomic coordinates without using the sign rule. An isometry taking one carbon to another must also match their four silicon neighbours. There are 24 ways to pair the neighbours, and each fixes one candidate isometry, tilted ones included. Two carbons were called equivalent if some candidate mapped all atoms onto atoms of the same element. The resulting counts agreed for the five polytypes above and for all 85 valid words of two to eight bilayers that begin with A and a positive step.

## Three neighbouring questions with different answers

| Polytype | Inequivalent C | C per primitive cell | C sublattice alone |
|---|---:|---:|---:|
| 3C | 1 | 1 | 1 |
| 4H | 2 | 4 | 2 |
| 6H | 3 | 6 | 2 |
| 15R | 5 | 5 | 3 |

**Translations alone.** Keeping only $e=+1$ counts carbons in the primitive cell. In 4H and 6H the smallest shift has $e=-1$, and two such shifts make a translation, so this count is $2p$. In 3C and 15R the smallest shift is itself a translation, and the two counts agree.

**The carbon sublattice alone.** If silicon is ignored, the axis may be reversed. In 6H, for example, $L_{3-i}=-L_i$ modulo 3, so inversion exchanges carbon layers 1 and 2. The carbon heights transform as $z\to\frac92h-z$. Silicon at height $ih$ would go to $(\frac92-i)h$, where there is no silicon. The polar order of Si and C is what keeps the two cubic sites of 6H distinct.

**A finite view.** Suppose one sees only $w$ bilayers on either side of a carbon layer. The visible pattern is $s_{i-w},\dots,s_{i+w-1}$, up to a common sign. For $w=1,2,3$ the number of distinct patterns is 2, 2, 2 in 4H; 2, 3, 3 in 6H; and 2, 4, 5 in 15R. The hexagonal/cubic label is the case $w=1$ and cannot separate all sites in the last two.

In 15R the two hexagonal layers are $i=0$ and $i=3$. At $w=2$ they show $--++$ and $++--$, which agree after a common sign reversal. At $w=3$ they show $+--+++$ and $+++--+$, which agree under neither sign. Their difference first appears in the third bilayer. Hence $p$ is a number of symmetry classes, and a measurement may resolve fewer lines if it is insensitive to such distant differences.

## Donors distributed over the sites

Consider donors that replace carbon, as nitrogen does in SiC. For the example, choose the lateral constant $a=0.308$ nm, close to that of SiC. The ideal height is $h=\sqrt{2/3}\,a=0.2515$ nm, and one carbon occupies the volume $\frac{\sqrt3}{2}a^2h$. The carbon density is

$$N_{\rm C}=\frac{2}{\sqrt3\,a^2h}=4.84\times10^{22}\ \mathrm{cm^{-3}} .$$

For a chosen donor density $N_{\rm D}=10^{18}$ cm$^{-3}$, a fraction $x=N_{\rm D}/N_{\rm C}=2.07\times10^{-5}$ of carbon sites is filled. Each class contains $n/p$ of the $n$ layers, so the classes have equal numbers of sites. Random filling puts $N_{\rm D}/p$ in each: $5.0\times10^{17}$ cm$^{-3}$ in 4H, $3.3\times10^{17}$ in 6H and $2.0\times10^{17}$ in 15R.

Symmetry does not require inequivalent sites to be filled equally. Let one class be lower in energy by $E$ than all the others, which share one energy. At small filling the equilibrium occupation of a site is proportional to its Boltzmann factor. The preferred class has relative weight $e^{E/k_{\rm B}T}$ and each of the other $p-1$ classes has weight one. Its share is

$$P=\frac{e^{E/k_{\rm B}T}}{e^{E/k_{\rm B}T}+p-1}.$$

Choose $E=50$ meV and $T=2500$ K, where $k_{\rm B}T=215.4$ meV. The exponential is $e^{0.232}=1.26$. With these values held fixed across polytypes, the share rises from 50.0 % to $1.26/2.26=55.8$ % in 4H, from 33.3 % to 38.7 % in 6H, and from 20.0 % to 24.0 % in 15R. For $E\ll k_{\rm B}T$ it returns to $1/p$; for $E\gg k_{\rm B}T$ it tends to one while the preferred sites remain sparsely filled.

Two kinds of disorder also disturb the sites. A basal slip at a stacking fault reverses one step. With three bilayers visible on each side, a pattern contains six steps, so the reversed step enters the patterns of six carbon layers. For well-separated faults at a chosen density of 10 cm$^{-1}$, the disturbed fraction is

$$6\times(0.2515\times10^{-7}\ \mathrm{cm})\times10\ \mathrm{cm^{-1}}=1.5\times10^{-6}.$$

The donors also disturb one another. A hexagonal carbon in 15R has 85 other carbon sites within three bilayer heights, 0.754 nm (the cubic carbon between two hexagonal layers has 86). With random filling, the chance that at least one holds a donor is $1-(1-x)^{85}=0.175$ %. For 15R with these choices, the 4.0-point change in share from unequal occupation is the largest of the three numbers, but this ranking depends on the radius taken for a close pair. The radius 0.754 nm measures only the three-bilayer view and is smaller than a shallow-donor orbit, roughly 1.3 nm in a hydrogenic estimate with dielectric constant 9.7 and effective mass 0.4. At $10^{18}$ cm$^{-3}$ the pair chance is 0.9 % within 1.3 nm, reaches 4.0 % at 2.1 nm and is about 11 % within 3 nm. Of these pair chances, the numerical output below lists only the one for 0.754 nm.

The donor density is an illustrative choice. At $10^{16}$ cm$^{-3}$ the chance of a close pair, nearly proportional to $N_{\rm D}$ here, would be about a hundred times smaller. The temperature is a rough value for bulk growth from vapour. The 50 meV preference and the fault density are illustrative choices, and real growth need not reach equilibrium. With these choices the site preference moves the 4H share by 5.8 percentage points, while the number of classes remains two.

## When the count changes

The ideal bond lengths are not essential. A small relaxation that keeps the symmetry of the stack leaves the same operations in place. This was tested by stretching the axis by 0.2 % and raising carbon by $0.01h$ wherever the step sign changes; the coordinate search gave the same five counts. Uniform strain within the basal plane also preserves $p$, because it is compatible with both translations and half-turns.

A shear that tilts the stacking axis is different. A half-turn reverses the direction of tilt. If the tilt lies along no mirror line of the lateral lattice, only translations remain. The count then becomes the number of carbons per primitive cell: four in 4H and six in 6H, but still one in 3C and five in 15R. A uniform lateral electric field along no mirror line has the same effect, since it too singles out a lateral direction. A tilt or field along $\mathbf a_1$ instead leaves the count at $p$: reflection across that line takes $\boldsymbol\tau$ to $-\boldsymbol\tau$ modulo $\Lambda$ and can replace the half-turn. The other family of mirror lines, along $\boldsymbol\tau$, does not help: that reflection leaves $\boldsymbol\tau$ fixed, has $e=+1$, and the count is again four in 4H and six in 6H. The values two for 4H and three for 6H thus survive a tilt or lateral field only if it lies along $\mathbf a_1$ or an equivalent lattice direction, while one for 3C and five for 15R survive any of them. Symmetry says only that the classes split, not by how much; a weak field or tilt may leave the splitting too small to resolve.

## Values computed for the example and the checks

```
Columns: carbon classes p; carbons per primitive cell;
classes if c reversal is wrongly allowed; classes seen
within 1, 2, 3 bilayers on each side (all plain counts)
2H: AB
  steps +-
  p=1; primitive=2; reversal=1; seen=[1, 1, 1]
3C: ABC
  steps +++
  p=1; primitive=1; reversal=1; seen=[1, 1, 1]
4H: ABCB
  steps ++--
  p=2; primitive=4; reversal=2; seen=[2, 2, 2]
6H: ABCACB
  steps +++---
  p=3; primitive=6; reversal=2; seen=[2, 3, 3]
15R: ABCACBCABACABCB
  steps +++--+++--+++--
  p=5; primitive=5; reversal=3; seen=[2, 4, 5]
Further stacks tested, 2 to 8 bilayers: 85
Lateral lattice constant (rough): 0.308 nm
Ideal bilayer height: 0.2515 nm
Three bilayer heights: 0.754 nm
Carbon site density: 4.840e+22 cm^-3
Chosen donor density: 1.0e+18 cm^-3
Fraction of carbon sites filled: 2.07e-05
Chosen site preference: 50 meV
Chosen growth temperature: 2500 K
Thermal energy at growth: 215.4 meV
Donors per class if random; share of one class if random;
share if that one class is preferred
  3C: 1.00e+18 cm^-3; 100.0 %; 100.0 %
  4H: 5.00e+17 cm^-3; 50.0 %; 55.8 %
  6H: 3.33e+17 cm^-3; 33.3 %; 38.7 %
  15R: 2.00e+17 cm^-3; 20.0 %; 24.0 %
Chosen stacking-fault density: 10 cm^-1
Carbon layers altered per fault: 6
Fraction of sites altered by faults: 1.51e-06
Carbon sites within three bilayer heights: 85
Donors with another donor that near: 0.175 %
```
